# Depths of two internal-oxidation fronts for solutes of unequal oxide stability: test program

```python
"""
Two internal-oxidation depths in an alloy with immobile solutes B and C.
B forms the very stable oxide (depth X2), C the less stable one (depth X1).
Claim, for surface oxygen content cs much smaller than b:
  r = X2/X1 = [1+sqrt(1+4 phi (1-phi) theta alpha)]/[2(1-phi)]
  X2^2 = (2 D cs t/b) phi r/(r-1)
D: oxygen diffusivity; t: time; phi=c1/cs, c1: oxygen content where C oxide
first appears; a,b: oxygen bound by all C and all B; alpha=a/b;
theta: mean oxidized fraction of C over 0<x<X1, with weight 2x/X1^2.
Contents are per metal atom. Scaled depth xi = x/sqrt(2 D cs t/b).
epsilon=cs/b measures the storage of dissolved oxygen.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfcx


def closed_depths(phi, alpha, theta=1.0):
    """Scaled X1 and X2 from the derived closed formula."""
    root = np.sqrt(1 + 4 * phi * (1 - phi) * theta * alpha)
    ratio = (1 + root) / (2 * (1 - phi))
    outer_depth = np.sqrt(phi / (ratio * (ratio - 1)))
    return outer_depth, ratio * outer_depth


def sharp_depths_with_storage(phi, alpha, epsilon):
    """Error-function solution for complete conversion of C at c1."""
    def residual(xi):
        u1, u2 = np.asarray(xi) * np.sqrt(epsilon / 2)
        outer = (1 - phi) / erf(u1)
        inner = phi / (erf(u2) - erf(u1))
        need1 = np.sqrt(np.pi) * alpha / epsilon * u1 * np.exp(u1**2)
        need2 = np.sqrt(np.pi) / epsilon * u2 * np.exp(u2**2)
        return np.sqrt(epsilon) * np.array(
            [need1 - outer + inner, need2 - inner])
    answer = fsolve(residual, closed_depths(phi, alpha), xtol=1e-12)
    assert np.max(np.abs(residual(answer))) < 1e-8
    return answer


def integrate_inward(xi2, phi, alpha, epsilon):
    """Integrate oxygen profile from the B front toward the surface."""
    def gap(x, y):
        return [y[1], -x * epsilon * y[1]]

    def reaches_threshold(x, y):
        return y[0] - phi
    reaches_threshold.terminal = True
    first = solve_ivp(gap, (xi2, 0), [0, -xi2], method="DOP853",
                      events=reaches_threshold, rtol=1e-10, atol=1e-12)
    if len(first.t_events[0]) == 0:
        return first.y[0, -1], None, None, None
    xi1 = first.t_events[0][0]
    slope = first.y_events[0][0][1]

    def mixed_zone(x, y):
        u, du, _ = y
        return [du, -x * (epsilon + alpha * phi / u**2) * du,
                x * (1 - phi / u)]
    second = solve_ivp(mixed_zone, (xi1, 0), [phi, slope, 0],
                       method="DOP853", dense_output=True,
                       rtol=1e-10, atol=1e-13)
    assert second.success
    theta = -2 * second.y[2, -1] / xi1**2
    return second.y[0, -1], xi1, theta, second.sol


def equilibrium_depths(phi, alpha, epsilon=0.0):
    """Depths when dissolved C obeys the solubility product of CO."""
    low = 0.8 * closed_depths(phi, alpha)[1]
    xi2 = brentq(lambda z: integrate_inward(z, phi, alpha, epsilon)[0] - 1,
                 low, 1.001, xtol=1e-12)
    _, xi1, theta, profile = integrate_inward(xi2, phi, alpha, epsilon)
    return xi1, xi2, theta, profile


def simulate(phi, alpha, b, complete_conversion):
    """Finite volumes for total oxygen; D=cs=cell width=1."""
    cells, steps, dt = 150, 80000, 0.4
    a = alpha * b
    total = np.zeros(cells)
    oxygen = np.zeros(cells)
    padded = np.zeros(cells + 2)
    centers = np.arange(cells) + 0.5
    samples = []
    for step in range(1, steps + 1):
        padded[1:-1] = oxygen
        padded[0] = 2 - oxygen[0]
        total += dt * (padded[2:] - 2 * oxygen + padded[:-2])
        excess = total - b
        if complete_conversion:
            oxygen = (np.maximum(np.minimum(excess, phi), 0)
                      + np.maximum(excess - phi - a, 0))
        else:
            shifted = excess - a
            root = 0.5 * (shifted + np.sqrt(shifted**2 + 4 * a * phi))
            oxygen = np.maximum(np.minimum(excess, root), 0)
        if step > steps // 2 and step % 40 == 0:
            x2 = np.minimum(total, b).sum() / b
            if complete_conversion:
                x1 = np.clip(total - b - phi, 0, a).sum() / a
            else:
                x1 = np.interp(-phi, -oxygen, centers)
            samples.append(np.array([x1, x2]) / np.sqrt(2 * step * dt / b))
    samples = np.array(samples)
    half = len(samples) // 2
    return samples[:half].mean(axis=0), samples[half:].mean(axis=0)


def chord_theta(phi):
    """Upper bound on theta from a straight oxygen profile."""
    q = 1 - phi
    return 1 - 2 * phi * (np.log(1 / phi) / q**2 - 1 / q)


# Rough inputs: dilute copper-nickel-aluminium near 1273 K.
temperature = 1273.0
diffusivity = 2e-5            # cm^2/s
surface_oxygen = 1.5e-4
threshold_oxygen = 3e-5
nickel, aluminium = 0.02, 0.005
duration = constants.hour
a_oxygen, b_oxygen = nickel, 1.5 * aluminium
phi = threshold_oxygen / surface_oxygen
alpha = a_oxygen / b_oxygen
epsilon = surface_oxygen / b_oxygen
scale = 1e4 * np.sqrt(2 * diffusivity * surface_oxygen
                      * duration / b_oxygen)  # micrometres

# Conservation calculation against both similarity solutions.
test_b = 5.0
sharp_early, sharp_late = simulate(phi, alpha, test_b, True)
equil_early, equil_late = simulate(phi, alpha, test_b, False)
sharp_reference = sharp_depths_with_storage(phi, alpha, 1 / test_b)
equil_reference = np.array(equilibrium_depths(phi, alpha, 1 / test_b)[:2])
# The sampled front depths range from about 35 to 90 cells.
assert np.allclose(sharp_late, sharp_reference, rtol=0.02)
assert np.allclose(equil_late, equil_reference, rtol=0.02)
assert np.allclose(sharp_early, sharp_late, rtol=0.02)
assert np.allclose(equil_early, equil_late, rtol=0.02)
assert np.all(equil_late > 1.05 * sharp_late)
sim_error = 100 * max(np.max(np.abs(sharp_late / sharp_reference - 1)),
                      np.max(np.abs(equil_late / equil_reference - 1)))

# The closed sharp law is the small-storage limit, with linear error.
sharp = np.array(closed_depths(phi, alpha))
errors = [abs(sharp_depths_with_storage(phi, alpha, e)[1] / sharp[1] - 1)
          for e in (1e-2, 1e-3)]
assert errors[1] < 1e-3 and 8 < errors[0] / errors[1] < 12

# Theta relation and bounds, over weak and strong front separation.
table = []
for test_phi in (0.01, 0.05, 0.2, 0.5):
    x1, x2, theta, _ = equilibrium_depths(test_phi, alpha)
    assert np.allclose([x1, x2], closed_depths(test_phi, alpha, theta),
                       rtol=2e-6)
    integral = quad(lambda y: 2 * y * (1 - test_phi
                    / (1 - (1 - test_phi) * y)), 0, 1)[0]
    assert np.isclose(integral, chord_theta(test_phi), rtol=1e-8)
    assert 0 < theta < chord_theta(test_phi) < 1
    lower = closed_depths(test_phi, alpha)
    chord = closed_depths(test_phi, alpha, chord_theta(test_phi))
    upper = closed_depths(test_phi, alpha, 0)
    for low, estimate, value, high in zip(lower, chord, (x1, x2), upper):
        assert low < estimate < value < high
    table.append((test_phi, lower[0] / lower[1], x1 / x2, theta))

# Fronts merge when the C threshold becomes very small.
limit_errors = []
for small_phi in (1e-3, 1e-4):
    x1, x2, _, _ = equilibrium_depths(small_phi, alpha)
    limit_errors.append(abs((1 - x1 / x2)
                            / (small_phi * (1 + alpha)) - 1))
assert limit_errors[0] < 0.04
assert limit_errors[1] < 0.25 * limit_errors[0]

# Worked example.
x1, x2, theta, profile = equilibrium_depths(phi, alpha)
equilibrium = np.array([x1, x2])
theta_chord = chord_theta(phi)
estimate = np.array(closed_depths(phi, alpha, theta_chord))
stored = np.array(equilibrium_depths(phi, alpha, epsilon)[:2])
middle_oxygen = profile(x1 / 2)[0]
assert middle_oxygen < (1 + phi) / 2

# Aluminium arriving from ahead enriches the oxide zone.
aluminium_diffusivity, nickel_diffusivity = 3e-9, 6e-10  # cm^2/s, rough
al_length = 1e4 * np.sqrt(aluminium_diffusivity * duration)
ni_length = 1e4 * np.sqrt(nickel_diffusivity * duration)
w = scale * x2 / (2 * al_length)
enrichment = 1 / (np.sqrt(np.pi) * w * erfcx(w))
depletion = quad(lambda s: erfcx(w + s) * np.exp(-2 * w * s - s*s)
                 / erfcx(w), 0, 5)[0]
assert np.isclose(depletion, w * (enrichment - 1), rtol=1e-6)

# Impermeable spherical particles: coated-sphere boundary problem.
copper_volume, nio_volume, alumina_volume = 7.1, 11.2, 25.6  # cm^3/mol
fraction = (nickel * nio_volume + aluminium * alumina_volume / 2
            ) / copper_volume
blocked = (1 - fraction) / (1 + fraction / 2)
coated = np.linalg.solve([[1, -2 / fraction, 0], [1, 1, 0], [1, -2, -1]],
                         [0, 1, 0])
assert np.isclose(coated[2], blocked, rtol=1e-12)

# Limiting case: all Al binds Ni as NiAl2O4 at the inner front.
bound_nickel = aluminium / 2
spinel_b = b_oxygen + bound_nickel
spinel_a = a_oxygen - bound_nickel
spinel_phi = phi * nickel / (nickel - bound_nickel)
spinel = np.array(equilibrium_depths(spinel_phi, spinel_a / spinel_b)[:2])
spinel *= scale * np.sqrt(b_oxygen / spinel_b)

print(f"temperature (rough regime): {temperature:.0f} K")
print(f"oxygen diffusivity D: {diffusivity:.1e} cm^2/s")
print(f"surface oxygen cs: {surface_oxygen:.2e} per metal atom")
print(f"NiO threshold c1: {threshold_oxygen:.2e} per metal atom")
print(f"Ni, Al contents: {nickel:.3f}, {aluminium:.3f} per metal atom")
print(f"oxygen demands a, b: {a_oxygen:.4f}, {b_oxygen:.4f} per atom")
print(f"time: {duration:.0f} s")
print(f"phi, alpha, epsilon: {phi:.3f}, {alpha:.4f}, {epsilon:.3f}")
print(f"depth scale: {scale:.1f} um")
for name, depths, fraction_c in (
        ("sharp", sharp, 1.0), ("chord", estimate, theta_chord),
        ("equilibrium", equilibrium, theta)):
    print(f"{name}: theta={fraction_c:.4f}, r={depths[1]/depths[0]:.4f}")
    print(f"  X1={scale*depths[0]:.1f} um, X2={scale*depths[1]:.1f} um")
print(f"equilibrium gap X2-X1: {scale*(x2-x1):.1f} um")
print(f"oxidized Ni at surface: {100*(1-phi):.1f} %")
print(f"oxidized Ni at X1/2: {100*(1-phi/middle_oxygen):.1f} %")
print("phi; X1/X2 sharp; X1/X2 equilibrium; theta (no units)")
for row in table:
    print("  " + "; ".join(f"{value:.4f}" for value in row))
print(f"largest simulation difference: {sim_error:.2f} %")
print(f"sharp X2 error, epsilon=0.01: {100*errors[0]:.3f} %")
print(f"sharp X2 error, epsilon=0.001: {100*errors[1]:.4f} %")
print(f"small-gap law error, phi=0.001: {100*limit_errors[0]:.2f} %")
print(f"small-gap law error, phi=0.0001: {100*limit_errors[1]:.3f} %")
change = 100 * (stored / equilibrium - 1)
print(f"dissolved O changes X1, X2: {change[0]:.2f}, {change[1]:.2f} %")
print(f"Al diffusivity (rough): {aluminium_diffusivity:.1e} cm^2/s")
print(f"Ni diffusivity (rough): {nickel_diffusivity:.1e} cm^2/s")
print(f"Al, Ni diffusion lengths: {al_length:.1f}, {ni_length:.1f} um")
print(f"Al enrichment in oxide zone: {100*(enrichment-1):.2f} %")
print(f"molar volume Cu (rough): {copper_volume:.1f} cm^3/mol")
print(f"molar volume NiO (rough): {nio_volume:.1f} cm^3/mol")
print(f"molar volume Al2O3 (rough): {alumina_volume:.1f} cm^3/mol")
print(f"largest oxide volume fraction: {100*fraction:.2f} %")
print(f"depth change if this fraction blocks throughout: {100*(np.sqrt(blocked)-1):.2f} %")
print(f"spinel limit: X1={spinel[0]:.1f} um, X2={spinel[1]:.1f} um")
spinel_change = 100 * (spinel / (scale * equilibrium) - 1)
print(f"spinel changes X1, X2: {spinel_change[0]:.1f}, "
      f"{spinel_change[1]:.1f} %")
print("done: every assertion held")
```

Output:

```
temperature (rough regime): 1273 K
oxygen diffusivity D: 2.0e-05 cm^2/s
surface oxygen cs: 1.50e-04 per metal atom
NiO threshold c1: 3.00e-05 per metal atom
Ni, Al contents: 0.020, 0.005 per metal atom
oxygen demands a, b: 0.0200, 0.0075 per atom
time: 3600 s
phi, alpha, epsilon: 0.200, 2.6667, 0.020
depth scale: 536.7 um
sharp: theta=1.0000, r=1.6532
  X1=230.9 um, X2=381.8 um
chord: theta=0.4941, r=1.4735
  X1=287.3 um, X2=423.4 um
equilibrium: theta=0.4485, r=1.4554
  X1=294.8 um, X2=429.0 um
equilibrium gap X2-X1: 134.3 um
oxidized Ni at surface: 80.0 %
oxidized Ni at X1/2: 64.2 %
phi; X1/X2 sharp; X1/X2 equilibrium; theta (no units)
  0.0100; 0.9652; 0.9673; 0.9080
  0.0500; 0.8530; 0.8757; 0.7272
  0.2000; 0.6049; 0.6871; 0.4485
  0.5000; 0.3431; 0.4439; 0.2137
largest simulation difference: 0.02 %
sharp X2 error, epsilon=0.01: 0.052 %
sharp X2 error, epsilon=0.001: 0.0052 %
small-gap law error, phi=0.001: 1.55 %
small-gap law error, phi=0.0001: 0.191 %
dissolved O changes X1, X2: -0.19, -0.14 %
Al diffusivity (rough): 3.0e-09 cm^2/s
Ni diffusivity (rough): 6.0e-10 cm^2/s
Al, Ni diffusion lengths: 32.9, 14.7 um
Al enrichment in oxide zone: 1.15 %
molar volume Cu (rough): 7.1 cm^3/mol
molar volume NiO (rough): 11.2 cm^3/mol
molar volume Al2O3 (rough): 25.6 cm^3/mol
largest oxide volume fraction: 4.06 %
depth change if this fraction blocks throughout: -3.03 %
spinel limit: X1=275.5 um, X2=399.2 um
spinel changes X1, X2: -6.5, -7.0 %
done: every assertion held
```
